# Screened-Coulomb coupling between donor valleys and its inverse-square limit: verification in Python

```python
"""
Result under test: for U(r) = -C/(eps r) and equal 1s envelopes
F(r) = exp(-r/a)/sqrt(pi a^3), plane-wave valley states separated by q have
    <i|U|j> = -4 C / [eps a^3 (q^2 + 4/a^2)],
which tends to -4 pi C |F(0)|^2 / (eps q^2) when q a >> 2.
C = e^2/(4 pi epsilon_0) in eV angstrom; a = envelope radius in angstrom;
q = valley separation in 1/angstrom; eps = static dielectric constant.
All energies are in eV and all lengths in angstrom inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
coulomb = hartree * bohr
hbar2_over_me = hartree * bohr**2
k_boltzmann = const.k / const.e

# Round model parameters, in the rough regime of a shallow donor in silicon
eps = 12.0
mass = 0.3
k0 = 1.0
kappa = 1.0
mass_t, mass_l = 0.2, 0.9
recip = 2.3

a = eps / mass * bohr
binding = coulomb / (2 * eps * a)
q_f, q_g = np.sqrt(2) * k0, 2 * k0

# Quadrature grid for radius r and cosine mu of the angle to q
nodes, weights = np.polynomial.legendre.leggauss(1200)
r_max = 20 * a
r = 0.5 * r_max * (nodes + 1)
w_r = 0.5 * r_max * weights
mu = 0.5 * (nodes + 1)
w_mu = 0.5 * weights


def fourier(values, q):
    """Integral of values * exp(i q.r) over space, even in mu."""
    phase = np.cos(q * np.outer(r, mu))
    if values.ndim == 1:
        values = values[:, None]
    return 4 * np.pi * np.dot(w_r * r**2, (values * phase) @ w_mu)


def coupling(q, screening=0.0):
    """Closed form for the potential -C exp(-screening*r)/(eps r)."""
    return -4 * coulomb / (eps * a**3 * (q**2 + (2 / a + screening)**2))


def limit(q):
    return -4 * coulomb / (eps * a**3 * q**2)


def overlap(q):
    return 1 / (1 + (q * a / 2)**2)**2


density = np.exp(-2 * r / a) / (np.pi * a**3)
potential = -coulomb / (eps * r)

# Closed forms against the defining integrals
for q in (0.0, 0.5 / a, 2 / a, 8 / a, q_f, q_g):
    assert np.isclose(fourier(density * potential, q), coupling(q), rtol=1e-7)
    assert np.isclose(fourier(density, q), overlap(q), rtol=1e-5, atol=1e-11)
assert np.isclose(coupling(2 / a), 0.5 * fourier(density * potential, 0.0))

# Approach to the inverse-square law, using the quadrature values
departure = [1 - fourier(density * potential, x / a) / limit(x / a)
             for x in (20.0, 40.0)]
assert abs(departure[0] / departure[1] - 4) < 0.05
assert np.isclose(departure[1], 4 / (40.0**2 + 4), rtol=1e-4)

# A Gaussian density with the same contact value has the same limit
width = a / np.pi**(1 / 6)
gaussian = np.exp(-(r / width)**2) / (np.pi * a**3)
assert np.isclose(fourier(gaussian, 0.0), 1, rtol=1e-9)
gauss_ratio = fourier(gaussian * potential, 40 / a) / limit(40 / a)
assert abs(gauss_ratio - 1) < 0.01


# Kinetic cross term if one parabolic band is extended to all wavevectors
def kinetic_cross(q):
    x = q * a

    def integrand(k):
        return k**4 / ((1 + k**2)**2 * (1 + (k - x)**2) * (1 + (k + x)**2))

    total = sum(quad(integrand, lo, hi, epsabs=1e-13, limit=300)[0]
                for lo, hi in ((0, x), (x, 2 * x), (2 * x, np.inf)))
    return hbar2_over_me / (2 * mass * a**2) * 32 / np.pi * total


for q in (1 / a, 5 / a, q_f):
    assert np.isclose(kinetic_cross(q) + coupling(q), -binding * overlap(q),
                      rtol=1e-5, atol=1e-10)

# Six-valley matrix and its levels relative to the common diagonal energy
valleys = k0 * np.vstack((np.eye(3), -np.eye(3)))
matrix = np.array([[0.0 if i == j else
                    coupling(np.linalg.norm(valleys[i] - valleys[j]))
                    for j in range(6)] for i in range(6)])
f, g = coupling(q_f), coupling(q_g)
singlet, triplet, doublet = g + 4 * f, -g, g - 2 * f
levels = np.linalg.eigvalsh(matrix)
assert np.allclose(levels, sorted([singlet] + 3 * [triplet] + 2 * [doublet]),
                   rtol=1e-9, atol=1e-13)
assert levels[0] < levels[1] - 1e-5


# Wavevector-dependent screening and its real-space potential
def dielectric(q):
    return 1 + (eps - 1) / (1 + (q / kappa)**2)


decay = kappa * np.sqrt(eps)


def dispersive_coupling(q):
    return coupling(q) + (eps - 1) * coupling(q, decay)


short_part = (1 - 1 / eps) * np.exp(-decay * r) / r
for q in (0.5, q_f, q_g):
    transform = fourier(short_part, q) + 4 * np.pi / (eps * q**2)
    assert np.isclose(transform, 4 * np.pi / (q**2 * dielectric(q)), rtol=1e-7)
    direct = fourier(density * (potential - coulomb * short_part), q)
    assert np.isclose(direct, dispersive_coupling(q), rtol=1e-7)
f_disp, g_disp = dispersive_coupling(q_f), dispersive_coupling(q_g)


# Ellipsoidal envelope: radii across and along the valley axis
def ellipsoid(m_t, m_l):
    mean_cos2 = np.dot(w_mu, mu**2)

    def energy(log_radii):
        across, along = np.exp(log_radii)
        kinetic = 0.5 * hbar2_over_me * (
            (1 - mean_cos2) / (m_t * across**2)
            + mean_cos2 / (m_l * along**2))
        distance = np.sqrt(across**2 * (1 - mu**2) + along**2 * mu**2)
        return kinetic - coulomb / eps * np.dot(w_mu, 1 / distance)

    best = minimize(energy, np.log([a, a]), method="Nelder-Mead",
                    options={"xatol": 1e-8, "fatol": 1e-14, "maxiter": 2000})
    assert best.success
    return np.exp(best.x), best.fun


def angular_coupling(radii, axis_i, axis_j, q_vector):
    """Radial integral done analytically, all directions summed."""
    across, along = radii
    q = np.linalg.norm(q_vector)
    polar = q_vector / q
    helper = np.eye(3)[np.argmin(abs(polar))]
    e1 = np.cross(polar, helper)
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(polar, e1)
    phi = 2 * np.pi * np.arange(64) / 64
    sine = np.sqrt(1 - nodes**2)[:, None]

    def inverse_length(axis):
        c = (nodes[:, None] * (polar @ axis)
             + sine * (np.cos(phi) * (e1 @ axis) + np.sin(phi) * (e2 @ axis)))
        return np.sqrt((1 - c**2) / across**2 + c**2 / along**2)

    total_decay = inverse_length(axis_i) + inverse_length(axis_j)
    kernel = (1 / (total_decay - 1j * q * nodes[:, None])**2).real
    solid = 2 * np.pi * np.dot(weights, kernel.mean(axis=1))
    return -coulomb / (eps * np.pi * across**2 * along) * solid


x_axis, y_axis = np.eye(3)[0], np.eye(3)[1]
vector_f, vector_g = k0 * (x_axis - y_axis), 2 * k0 * x_axis
round_radii, round_energy = ellipsoid(mass, mass)
assert np.allclose(round_radii, a, rtol=1e-5)
assert np.isclose(round_energy, -binding, rtol=1e-8)
assert np.isclose(angular_coupling((a, a), x_axis, y_axis, vector_f), f,
                  rtol=1e-8)
radii, energy_aniso = ellipsoid(mass_t, mass_l)
f_aniso = angular_coupling(radii, x_axis, y_axis, vector_f)
g_aniso = angular_coupling(radii, x_axis, x_axis, vector_g)
inverse = np.sqrt((1 - mu**2) / radii[0]**2 + mu**2 / radii[1]**2)
density_aniso = (np.exp(-2 * np.outer(r, inverse))
                 / (np.pi * radii[0]**2 * radii[1]))
assert np.isclose(fourier(density_aniso, 0.0), 1, rtol=1e-7)
assert np.isclose(fourier(density_aniso * potential[:, None], q_g), g_aniso,
                  rtol=1e-6)

# Envelopes cut to spheres in wavevector space that do not overlap
cut = q_f / 2
k_nodes, k_weights = np.polynomial.legendre.leggauss(400)
k = 0.5 * cut * (k_nodes + 1)
w_k = 0.5 * cut * k_weights
envelope_k = 8 * np.sqrt(np.pi) * a**1.5 / (1 + (k * a)**2)**2
envelope_cut = (np.sinc(np.outer(r, k) / np.pi)
                @ (w_k * k**2 * envelope_k)) / (2 * np.pi**2)
norm_cut = fourier(envelope_cut**2, 0.0)
norm_from_k = np.dot(w_k, k**2 * envelope_k**2) / (2 * np.pi**2)
assert np.isclose(norm_cut, norm_from_k, rtol=1e-6)
density_cut = envelope_cut**2 / norm_cut
assert abs(fourier(density_cut, q_f)) < 1e-7
f_cut = fourier(density_cut * potential, q_f)
g_cut = fourier(density_cut * potential, q_g)

# Opposite valleys after subtraction of one reciprocal-lattice vector
q_umklapp = abs(q_g - recip)
umklapp_unit = coupling(q_umklapp)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("dielectric constant", eps)
show("isotropic mass", mass, "m_e")
show("valley distance k0", k0, "1/A")
show("envelope radius a", a, "A")
show("envelope radius a, converted", a / 10, "nm")
show("binding energy", binding, "eV")
show("contact density", 1 / (np.pi * a**3), "1/A^3")
show("V at q=0", coupling(0.0), "eV")
show("half-value wavevector 2/a", 2 / a, "1/A")
show("q perpendicular pair", q_f, "1/A")
show("q opposite pair", q_g, "1/A")
show("q*a perpendicular", q_f * a)
show("q*a opposite", q_g * a)
show("f closed form", f, "eV")
show("f by quadrature", fourier(density * potential, q_f), "eV")
show("f inverse-square limit", limit(q_f), "eV")
show("f limit relative excess", limit(q_f) / f - 1)
show("g closed form", g, "eV")
show("g by quadrature", fourier(density * potential, q_g), "eV")
show("g inverse-square limit", limit(q_g), "eV")
show("g limit relative excess", limit(q_g) / g - 1)
show("Gaussian/limit ratio at qa=40", gauss_ratio)
show("singlet shift", singlet, "eV")
show("singlet shift, converted", singlet * 1000, "meV")
show("triplet shift", triplet, "eV")
show("doublet shift", doublet, "eV")
show("singlet-triplet gap", triplet - singlet, "eV")
show("gap / k_B", (triplet - singlet) / k_boltzmann, "K")
show("overlap perpendicular", overlap(q_f))
show("kinetic cross term, extended parabola", kinetic_cross(q_f), "eV")
show("total cross term, extended parabola", -binding * overlap(q_f), "eV")
show("k-space cut radius", cut, "1/A")
show("norm kept by cut", norm_cut, digits=7)
show("f with cut envelopes", f_cut, "eV")
show("g with cut envelopes", g_cut, "eV")
show("singlet with cut envelopes", g_cut + 4 * f_cut, "eV")
show("screening parameter kappa", kappa, "1/A")
show("short-range decay lambda", decay, "1/A")
show("epsilon(q) perpendicular", dielectric(q_f))
show("epsilon(q) opposite", dielectric(q_g))
show("f with epsilon(q)", f_disp, "eV")
show("g with epsilon(q)", g_disp, "eV")
show("singlet with epsilon(q)", g_disp + 4 * f_disp, "eV")
show("transverse mass", mass_t, "m_e")
show("longitudinal mass", mass_l, "m_e")
show("ellipsoid radius across", radii[0], "A")
show("ellipsoid radius along", radii[1], "A")
show("ellipsoid binding energy", -energy_aniso, "eV")
show("f anisotropic", f_aniso, "eV")
show("g anisotropic", g_aniso, "eV")
show("singlet anisotropic", g_aniso + 4 * f_aniso, "eV")
show("reciprocal vector", recip, "1/A")
show("umklapp wavevector", q_umklapp, "1/A")
show("umklapp V per unit coefficient", umklapp_unit, "eV")
show("coefficient matching g", g / umklapp_unit)
print("all tests passed")
```

Printed output:

```
dielectric constant: 12
isotropic mass: 0.3 m_e
valley distance k0: 1 1/A
envelope radius a: 21.167 A
envelope radius a, converted: 2.1167 nm
binding energy: 0.028345 eV
contact density: 3.3563e-05 1/A^3
V at q=0: -0.05669 eV
half-value wavevector 2/a: 0.094486 1/A
q perpendicular pair: 1.4142 1/A
q opposite pair: 2 1/A
q*a perpendicular: 29.935
q*a opposite: 42.334
f closed form: -0.00025193 eV
f by quadrature: -0.00025193 eV
f inverse-square limit: -0.00025306 eV
f limit relative excess: 0.0044638
g closed form: -0.00012625 eV
g by quadrature: -0.00012625 eV
g inverse-square limit: -0.00012653 eV
g limit relative excess: 0.0022319
Gaussian/limit ratio at qa=40: 1.0018
singlet shift: -0.001134 eV
singlet shift, converted: -1.134 meV
triplet shift: 0.00012625 eV
doublet shift: 0.00037762 eV
singlet-triplet gap: 0.0012602 eV
gap / k_B: 14.624 K
overlap perpendicular: 1.9749e-05
kinetic cross term, extended parabola: 0.00025137 eV
total cross term, extended parabola: -5.5979e-07 eV
k-space cut radius: 0.70711 1/A
norm kept by cut: 0.9999973
f with cut envelopes: -0.00021501 eV
g with cut envelopes: -0.0001067 eV
singlet with cut envelopes: -0.00096674 eV
screening parameter kappa: 1 1/A
short-range decay lambda: 3.4641 1/A
epsilon(q) perpendicular: 4.6667
epsilon(q) opposite: 3.2
f with epsilon(q): -0.0006316 eV
g with epsilon(q): -0.00046034 eV
singlet with epsilon(q): -0.0029867 eV
transverse mass: 0.2 m_e
longitudinal mass: 0.9 m_e
ellipsoid radius across: 24.01 A
ellipsoid radius along: 14.121 A
ellipsoid binding energy: 0.029108 eV
f anisotropic: -0.00029936 eV
g anisotropic: -0.00016386 eV
singlet anisotropic: -0.0013613 eV
reciprocal vector: 2.3 1/A
umklapp wavevector: 0.3 1/A
umklapp V per unit coefficient: -0.005116 eV
coefficient matching g: 0.024677
all tests passed
```
